# Exchange-correlation potential jump and Mott gap of the Hubbard chain: a numerical check

```python
# Bethe-ansatz LDA (BALDA) for the Hubbard chain, hopping t = 1, repulsion U, u = U/4.
# e(n,U): energy per site, uniform infinite chain, zero magnetisation, filling n.
# e_xc = e(n,U)-e(n,0)-U n^2/4, v_xc = d e_xc/dn, mu = de/dn.
# Result under test: v_xc(1+)-v_xc(1-) = U-2 mu_minus = Mott gap
#   Delta = U-4+8 int_0^inf J1(w)/(w(1+exp(wU/2))) dw = (16/pi) sum_l K1((2l+1)2pi/U)/(2l+1).
# rho(k): root density on [-Q,Q]; eps, xi: dressed energy and charge; R: spin-eliminated kernel.
# k, lam: charge and spin rapidities on an L-site ring with N electrons, M = N//2 spins down.
import numpy as np
from itertools import combinations
from numpy.polynomial import legendre as leg
from scipy import sparse
from scipy.sparse.linalg import eigsh, LinearOperator
from scipy.special import psi, j0, j1, k0, k1, expit
from scipy.integrate import quad
from scipy.optimize import brentq
pi = np.pi

def hopping(L, Np):
    states = [sum(1 << i for i in c) for c in combinations(range(L), Np)]
    index = {s: a for a, s in enumerate(states)}
    r, c, v = [], [], []
    for a, s in enumerate(states):
        for i in range(L):
            for j in ((i + 1) % L, (i - 1) % L):
                if (s >> i) & 1 and not (s >> j) & 1:
                    lo, hi = min(i, j), max(i, j)
                    between = sum((s >> m) & 1 for m in range(lo + 1, hi))
                    r.append(index[s ^ (1 << i) ^ (1 << j)]); c.append(a)
                    v.append(-(-1.0) ** between)
    occ = np.array([[(s >> i) & 1 for i in range(L)] for s in states], float)
    return sparse.csr_matrix((v, (r, c)), shape=(len(states),) * 2), occ

def exact_diag(L, Nu, Nd, U):
    Tu, ou = hopping(L, Nu); Td, od = hopping(L, Nd)
    D = U * (ou @ od.T)
    def mv(x):
        X = x.reshape(D.shape)
        return (Tu @ X + (Td @ X.T).T + D * X).ravel()
    H = LinearOperator((D.size, D.size), matvec=mv, dtype=float)
    v0 = np.random.default_rng(1).standard_normal(D.size)
    return eigsh(H, k=1, which='SA', v0=v0, tol=1e-11)[0][0]

def R(x, u):
    z = 1j * np.asarray(x, float) / (4 * u)
    return (psi(1 + z) - psi(0.5 + z)).real / (4 * pi * u)

GL = {m: leg.leggauss(m) for m in (16, 96, 200)}
def chain(Q, U, m=96):
    u = U / 4; x, w0 = GL[m]; k = Q * x; w = Q * w0; s = np.sin(k); c = np.cos(k)
    Rm = R(s[:, None] - s[None, :], u); one = np.eye(m)
    rho = np.linalg.solve(one - c[:, None] * Rm * w, np.full(m, 1 / (2 * pi)))
    d = np.linalg.solve(one - Rm * (c * w), np.stack([-2 * c, np.ones(m)], 1))
    RQ = R(np.sin(Q) - s, u)
    epsQ = -2 * np.cos(Q) + (RQ * c * w) @ d[:, 0]; xiQ = 1 + (RQ * c * w) @ d[:, 1]
    return dict(Q=Q, n=w @ rho, e=-2 * (w * c) @ rho, rho=rho, w=w, s=s, xiQ=xiQ,
                rhoQ=1 / (2 * pi) + np.cos(Q) * (RQ * w) @ rho, mu=epsQ / xiQ)

def at_filling(n, U, m=96):
    if n == 1: return chain(pi, U, m)
    return chain(brentq(lambda Q: chain(Q, U, m)['n'] - n, 1e-3, pi, xtol=1e-14), U, m)

e_free = lambda n: -4 / pi * np.sin(pi * n / 2)
def energy(n, U, m=96):
    return at_filling(n, U, m)['e'] if n <= 1 else at_filling(2 - n, U, m)['e'] + U * (n - 1)
e_xc = lambda n, U, m=96: energy(n, U, m) - e_free(n) - U * n * n / 4

def bethe_ring(L, N, U):
    u = U / 4; M = N // 2
    I = np.arange(N) - (N - 1) / 2
    J = np.arange(M) - (M - 1) / 2 if N % 2 == 0 else np.arange(M) - M / 2 + 1
    b = at_filling(N / L, U); x, w0 = GL[96]          # continuum data: starting guess only
    coef = (np.arange(96) + 0.5) * (leg.legvander(x, 95).T @ (w0 * b['rho']))
    xg = np.linspace(-1, 1, 4001)
    k = np.interp(I / L, b['Q'] * leg.legval(xg, leg.legint(coef, lbnd=0)), b['Q'] * xg)
    lg = np.linspace(-1 - 10 * u, 1 + 10 * u, 4001)
    y = np.arctan(np.tanh(pi * (lg[:, None] - b['s']) / (4 * u))) @ (b['w'] * b['rho']) / pi
    z = np.concatenate([k, np.interp(J / (N - M) * N / (2 * L), y, lg)])
    def resid(z):
        k, lam = z[:N], z[N:]
        th = 2 * np.arctan((np.sin(k)[:, None] - lam) / u)
        ph = 2 * np.arctan((lam[:, None] - lam) / (2 * u))
        return np.concatenate([L * k - 2 * pi * I + th.sum(1), -th.sum(0) - 2 * pi * J - ph.sum(1)])
    F = resid(z)
    for _ in range(60):
        if np.abs(F).max() < 1e-9: break
        k, lam = z[:N], z[N:]; c = np.cos(k)
        A = 2 * u / (u * u + (np.sin(k)[:, None] - lam) ** 2)
        B = 4 * u / (4 * u * u + (lam[:, None] - lam) ** 2)
        Jac = np.block([[np.diag(L + c * A.sum(1)), -A],
                        [-A.T * c, B + np.diag(A.sum(0) - B.sum(1))]])
        step = np.linalg.solve(Jac, -F); a = 1.0
        while np.linalg.norm(resid(z + a * step)) >= np.linalg.norm(F) and a > 1e-6: a /= 2
        z = z + a * step; F = resid(z)
    assert np.abs(F).max() < 1e-9
    return -2 * np.cos(z[:N]).sum()

def fermi_integral(f, U):      # int_0^inf f(w)/(1+exp(wU/2)) dw, composite Gauss-Legendre
    top = 80 / U; edges = np.linspace(0, top, max(50, int(top)) + 1); h = edges[1] / 2
    x, w = GL[16]; om = (edges[:-1, None] + h * (1 + x)).ravel()
    return h * np.sum(np.tile(w, len(edges) - 1) * f(om) * expit(-om * U / 2))
e_half = lambda U: -4 * fermi_integral(lambda w: j0(w) * j1(w) / w, U)
mu_minus = lambda U: 2 - 4 * fermi_integral(lambda w: j1(w) / w, U)
gap = lambda U: U - 2 * mu_minus(U)
q = pi * (2 * np.arange(400) + 1)
gap_K = lambda U: 16 * np.sum(k1(2 * q / U) / q)
def gap_sinh(U):
    def f(th):
        a = 2 * pi * np.cosh(th) / U
        return np.sinh(th) ** 2 * 2 * np.exp(-a) / (1 - np.exp(-2 * a))
    return 16 / U * quad(f, 0, 6, epsabs=1e-13, limit=200)[0]
beta = lambda U: brentq(lambda b: -2 * b / pi * np.sin(pi / b) - e_half(U), 1, 2, xtol=1e-14)
lsoc_jump = lambda U: U + 4 * np.cos(pi / beta(U))

U = 4.0; u = U / 4; t_eV = 0.5
print(f"model: U = {U:.1f} t, u = {u:.2f}, t = {t_eV:.2f} eV; energies in t")
# discrete Lieb-Wu equations against exact diagonalisation
for L, N, Ux in [(6, 6, 4.), (6, 5, 4.), (6, 2, 4.), (6, 6, 8.), (6, 5, 8.),
                 (10, 10, 4.), (10, 9, 4.), (10, 6, 4.)]:
    ed, ba = exact_diag(L, N - N // 2, N // 2, Ux), bethe_ring(L, N, Ux)
    assert abs(ed - ba) < 1e-7
    if L == 10: print(f"L={L} N={N}: E_ED = {ed:.8f} t, E_Bethe = {ba:.8f} t")
# particle-hole symmetry: holds on even rings, fails on an odd ring
for L, a, b in [(6, 3, 2), (8, 3, 3), (8, 4, 3)]:
    assert abs(exact_diag(L, L - a, L - b, U) - exact_diag(L, a, b, U) - U * (L - a - b)) < 1e-8
assert abs(exact_diag(5, 3, 3, U) - exact_diag(5, 2, 2, U) - U) > 1e-3
# kernel, free limit, strong-coupling limit, order of e_xc, finite ring against continuum
for x in (0.0, 0.7, 1.9):
    assert abs(R(x, u) - fermi_integral(lambda w: np.cos(w * x), U) / pi) < 1e-11
assert abs(2 * np.sort(-2 * np.cos(2 * pi * np.arange(1004) / 1004))[:251].sum() / 1004 - e_free(0.5)) < 1e-5
assert abs(energy(0.5, 400.) + 2 / pi) < 3e-3
ratio = e_xc(0.5, 0.5, 200) / e_xc(0.5, 0.25, 200)
assert 3.5 < ratio < 4.2
print(f"e_xc(n=0.5): U=0.5 over U=0.25 ratio = {ratio:.3f}")
ring = bethe_ring(404, 202, U) / 404
assert abs(ring - energy(0.5, U)) < 3e-5          # O(1/L^2) finite-size term
print(f"n=0.5: ring L=404 E/L = {ring:.6f} t, continuum e = {energy(0.5, U):.6f} t")
# dressed-energy chemical potential against finite differences in Q
for Q in (0.8, 1.6, 2.5, 3.0):
    h = 1e-4; p, m_, b = chain(Q + h, U), chain(Q - h, U), chain(Q, U)
    assert abs((p['n'] - m_['n']) / (2 * h) - 2 * b['rhoQ'] * b['xiQ']) < 1e-7
    assert abs((p['e'] - m_['e']) / (p['n'] - m_['n']) - b['mu']) < 1e-6
# closed forms at Q = pi, and three forms of the gap
for Ux, m in [(1., 200), (2., 200), (4., 96), (8., 96)]:
    b = chain(pi, Ux, m)
    assert abs(b['n'] - 1) < 1e-9 and abs(b['xiQ'] - 1) < 1e-9
    assert abs(b['e'] - e_half(Ux)) < 1e-9 and abs(b['mu'] - mu_minus(Ux)) < 1e-9
    assert abs(b['rhoQ'] - 4 * np.sum(k0(2 * q / Ux)) / (pi * Ux)) < 1e-9
    assert abs(gap(Ux) - gap_K(Ux)) < 1e-10 and abs(gap(Ux) - gap_sinh(Ux)) < 1e-9
ft = 2 * quad(lambda x: 4 / (1 + 4 * x * x) ** 1.5, 0, np.inf, weight='cos', wvar=pi)[0]
assert abs(ft - 2 * pi * k1(pi / 2)) < 1e-7
assert abs(gap(100.) - (96 + 8 * np.log(2) / 100)) < 1e-5          # next term is O(U^-3)
assert abs(gap(0.5) / (8 / pi * np.sqrt(0.5) * np.exp(-4 * pi)) - 1) < 0.04  # relative O(U)
half = chain(pi, U); mum = mu_minus(U); D = gap(U)
print(f"e(1) = {e_half(U):.6f} t, e(1,U=0) = {e_free(1):.6f} t, e_xc(1) = {e_xc(1, U):.6f} t")
print(f"int J1/(w(1+exp(wU/2))) = {(2 - mum) / 4:.6f}")
print(f"mu_minus = {mum:.6f} t, mu_plus = {U - mum:.6f} t")
print(f"Delta: J-integral {D:.6f} t, K-series {gap_K(U):.6f} t, sinh {gap_sinh(U):.6f} t")
print("K-series terms l=0,1,2: " + ", ".join(f"{16 * k1(2 * a / U) / a:.6f}" for a in q[:3]) + " t")
print(f"Delta = {D * t_eV:.4f} eV, U = {U * t_eV:.2f} eV")
# table
for n in (0.25, 0.5, 0.75, 0.9, 0.99):
    b = at_filling(n, U); v = b['mu'] + 2 * np.cos(pi * n / 2) - U * n / 2
    h = 1e-4
    assert abs((e_xc(n + h, U) - e_xc(n - h, U)) / (2 * h) - v) < 1e-5
    print(f"n={n:.2f} Q={b['Q']:.5f} e={b['e']:.6f} mu={b['mu']:.6f} e_xc={e_xc(n, U):.6f} v_xc={v:.6f} t")
# jump from one-sided slopes of e_xc (energies only), Richardson in the step
left = lambda d: (e_xc(1, U) - e_xc(1 - d, U)) / d
right = lambda d: (e_xc(1 + d, U) - e_xc(1, U)) / d
vl, vr = 2 * left(1e-3) - left(2e-3), 2 * right(1e-3) - right(2e-3)
assert abs(vl + D / 2) < 1e-4 and abs(vr - D / 2) < 1e-4
print(f"slopes of e_xc: v_xc(1-) = {vl:.4f} t, v_xc(1+) = {vr:.4f} t, Delta/2 = {D / 2:.4f} t")
# quadratic approach of mu to mu_minus
curv = 2 / u ** 2 * np.sum(q * k1(q / (2 * u)))
assert abs(curv - (2 - 4 * fermi_integral(lambda w: w * j1(w), U))) < 1e-10
cq = curv / (8 * half['rhoQ'] ** 2); errs = []
for d in (0.04, 0.02):
    b = chain(pi - d, U); errs.append((mum - b['mu']) / (1 - b['n']) ** 2 / cq - 1)
assert abs(errs[1]) < 0.02 and 1.7 < errs[0] / errs[1] < 2.3
print(f"rho(pi) = {half['rhoQ']:.6f}, -eps''(pi) = {curv:.6f} t, c = {cq:.3f} t")
# finite rings: removal of one and of four electrons from half filling
Ls = np.array([202, 402, 602]); r1, r4 = [], []
for L in Ls:
    L = int(L); E0 = bethe_ring(L, L, U)
    r1.append(E0 - bethe_ring(L, L - 1, U)); r4.append((E0 - bethe_ring(L, L - 4, U)) / 4)
    print(f"L={L}: E(L)-E(L-1) = {r1[-1]:.6f} t, [E(L)-E(L-4)]/4 = {r4[-1]:.6f} t, "
          f"gap = {U - 2 * r1[-1]:.6f} t")
hh = 200.0 / Ls
x1 = np.linalg.solve(np.stack([hh ** 0, hh, hh ** 2], 1), r1)[0]
x4 = np.linalg.solve(np.stack([hh ** 0, hh ** 2, hh ** 3], 1), r4)[0]
assert abs(x1 - mum) < 3e-4      # logarithmic spin-sector corrections remain
assert abs(x4 - mum) < 1e-4
print(f"extrapolated mu_minus: one electron {x1:.5f} t, four electrons {x4:.5f} t")
print(f"extrapolated gap: one electron {U - 2 * x1:.4f} t, four electrons {U - 2 * x4:.4f} t")
# LSOC parametrisation
bU = beta(U); el = lambda n: -2 * bU / pi * np.sin(pi * n / bU); d = 1e-6
assert abs((el(1 - d) + U * d - el(1)) / d - (el(1) - el(1 - d)) / d - lsoc_jump(U)) < 1e-5
assert abs(lsoc_jump(0.05) / 0.05 - (1 - pi ** 2 / 8)) < 0.01
assert abs((gap(100.) - lsoc_jump(100.)) / (8 * np.log(2) / 100) - 1) < 0.1
for Ux in (1., 2., 4., 8.):
    print(f"U={Ux:.0f}: Delta = {gap(Ux):.6f} t, beta = {beta(Ux):.5f}, LSOC jump = {lsoc_jump(Ux):.5f} t")
print(f"LSOC jump/U at U=0.05: {lsoc_jump(0.05) / 0.05:.4f}, 1-pi^2/8 = {1 - pi ** 2 / 8:.4f}")
print(f"LSOC jump changes sign at U = {brentq(lsoc_jump, 0.5, 4):.4f} t")
# Hubbard dimer, two electrons, v1 = -w/2, v2 = +w/2, delta = n1 - 1
def dimer_delta(w):
    r = -np.sqrt(2)
    g = np.linalg.eigh(np.array([[U - w, 0, r], [0, U + w, r], [r, r, 0]]))[1][:, 0]
    return g[0] ** 2 - g[1] ** 2
w = 0.5
assert dimer_delta(w) > 0.01 and abs(dimer_delta(2e-3) / dimer_delta(1e-3) - 2) < 1e-4
E_pinned = -2 + 2 * (half['e'] - e_free(1)); excess = []
for Q in np.linspace(0.05, pi - 1e-3, 60):
    b = chain(Q, U); dl = 1 - b['n']
    Ed = -2 * np.sqrt(1 - dl ** 2) + 2 * (b['e'] - e_free(b['n'])) + U * dl - w * dl
    excess.append((Ed - E_pinned) / dl)
assert min(excess) > 0 and abs(excess[-1] - (D - w)) < 1e-3
print(f"dimer w = {w:.1f} t: exact delta = {dimer_delta(w):.5f}, exact slope = {dimer_delta(1e-3) / 1e-3:.5f} 1/t")
print(f"dimer BALDA: min over the Q grid of (E(delta)-E(0))/delta = {min(excess):.4f} t, Delta-w = {D - w:.4f} t")
print("all good")
```

Running it gives:

```
model: U = 4.0 t, u = 1.00, t = 0.50 eV; energies in t
L=10 N=10: E_ED = -5.83432264 t, E_Bethe = -5.83432264 t
L=10 N=9: E_ED = -6.85321122 t, E_Bethe = -6.85321122 t
L=10 N=6: E_ED = -8.26253139 t, E_Bethe = -8.26253139 t
e_xc(n=0.5): U=0.5 over U=0.25 ratio = 3.890
n=0.5: ring L=404 E/L = -0.758052 t, continuum e = -0.758044 t
e(1) = -0.573729 t, e(1,U=0) = -1.273240 t, e_xc(1) = -0.300490 t
int J1/(w(1+exp(wU/2))) = 0.160841
mu_minus = 1.356636 t, mu_plus = 2.643364 t
Delta: J-integral 1.286727 t, K-series 1.286727 t, sinh 1.286727 t
K-series terms l=0,1,2: 1.277071, 0.009466, 0.000185 t
Delta = 0.6434 eV, U = 2.00 eV
n=0.25 Q=0.68421 e=-0.462343 mu=-1.587508 e_xc=-0.037595 v_xc=-0.239749 t
n=0.50 Q=1.29076 e=-0.758044 mu=-0.726930 e_xc=-0.107727 v_xc=-0.312717 t
n=0.75 Q=1.96439 e=-0.806072 mu=0.370440 e_xc=-0.192252 v_xc=-0.364193 t
n=0.90 Q=2.52502 e=-0.698054 mu=1.062858 e_xc=-0.250490 v_xc=-0.424273 t
n=0.99 Q=3.06468 e=-0.587279 mu=1.351704 e_xc=-0.294297 v_xc=-0.596881 t
slopes of e_xc: v_xc(1-) = -0.6433 t, v_xc(1+) = 0.6433 t, Delta/2 = 0.6434 t
rho(pi) = 0.063779, -eps''(pi) = 1.686634 t, c = 51.829 t
L=202: E(L)-E(L-1) = 1.346696 t, [E(L)-E(L-4)]/4 = 1.350751 t, gap = 1.306608 t
L=402: E(L)-E(L-1) = 1.351731 t, [E(L)-E(L-4)]/4 = 1.355092 t, gap = 1.296537 t
L=602: E(L)-E(L-1) = 1.353382 t, [E(L)-E(L-4)]/4 = 1.355939 t, gap = 1.293237 t
extrapolated mu_minus: one electron 1.35664 t, four electrons 1.35664 t
extrapolated gap: one electron 1.2867 t, four electrons 1.2867 t
U=1: Delta = 0.005027 t, beta = 1.69939, LSOC jump = -0.09721 t
U=2: Delta = 0.172778 t, beta = 1.51441, LSOC jump = 0.06941 t
U=4: Delta = 1.286727 t, beta = 1.31599, LSOC jump = 1.08513 t
U=8: Delta = 4.679517 t, beta = 1.16957, LSOC jump = 4.40780 t
LSOC jump/U at U=0.05: -0.2267, 1-pi^2/8 = -0.2337
LSOC jump changes sign at U = 1.7349 t
dimer w = 0.5 t: exact delta = 0.03071, exact slope = 0.06066 1/t
dimer BALDA: min over the Q grid of (E(delta)-E(0))/delta = 0.7484 t, Delta-w = 0.7867 t
all good
```
